\section*{Office hours: how far a shallow acceptor state reaches in $k$ space}

\textbf{Student.} I would like to know which wavevectors build the ground state of a shallow acceptor in GaN. What do we assume?

\textbf{Lecturer.} A single-mass model. One valence band has its maximum $E_v$ at $\mathbf k=0$ and the isotropic form $E(\mathbf k)=E_v-\hbar^2k^2/2m$ with $m>0$. The acceptor is a point charge $-e$, with $e>0$, screened by a constant isotropic permittivity $\varepsilon_0\varepsilon$. The envelope $F(\mathbf r)$ obeys the effective-mass equation, and its wavevector $\mathbf k$ runs over all of $k$ space. Units are SI.

\textbf{Student.} The charge repels electrons. Why should there be a bound state at all?

\textbf{Lecturer.} Because the band curves downward. For an electron at energy $E_v+E_A$ the equation is
\begin{equation}
\left[\frac{\hbar^2}{2m}\nabla^2+\frac{e^2}{4\pi\varepsilon_0\varepsilon r}\right]F=E_A F .
\end{equation}
Multiply by $-1$:
\begin{equation}
\left[-\frac{\hbar^2}{2m}\nabla^2-\frac{e^2}{4\pi\varepsilon_0\varepsilon r}\right]F=-E_A F .
\label{eq:hyd}
\end{equation}
This is the hydrogen problem for a hole of mass $m$ with binding energy $E_A$.

\textbf{Student.} Then show me that the exponential solves it, and that it is the ground state.

\textbf{Lecturer.} Take the normalised function
\begin{equation}
F(r)=\frac{e^{-r/a}}{\sqrt{\pi a^3}},\qquad
\nabla^2F=F''+\frac{2}{r}F'=\left(\frac{1}{a^2}-\frac{2}{ar}\right)F .
\label{eq:F}
\end{equation}
Insert it in (\ref{eq:hyd}). The terms in $1/r$ and the constant terms must balance separately, which gives
\begin{equation}
a=\frac{4\pi\varepsilon_0\varepsilon\hbar^2}{me^2},\qquad E_A=\frac{\hbar^2}{2ma^2}.
\label{eq:a}
\end{equation}
The function has no zeros, and a nodeless eigenfunction of this Schr\"odinger operator belongs to its lowest level. So $a$ is the effective Bohr radius of the ground state.

\textbf{Student.} Now the Fourier transform. Which convention?

\textbf{Lecturer.} The symmetric one, so that $\int|F(\mathbf k)|^2d^3k=\int|F(\mathbf r)|^2d^3r=1$. The angular integral of $e^{-i\mathbf k\cdot\mathbf r}$ is $4\pi\sin(kr)/(kr)$, hence
\begin{equation}
F(\mathbf k)=\frac{1}{(2\pi)^{3/2}}\int e^{-i\mathbf k\cdot\mathbf r}F(r)\,d^3r
=\frac{1}{(2\pi)^{3/2}}\,\frac{4\pi}{k\sqrt{\pi a^3}}\int_0^\infty r\sin(kr)\,e^{-r/a}\,dr .
\end{equation}
For the radial integral, start from $\int_0^\infty e^{-sr}\sin(kr)\,dr=k/(s^2+k^2)$ with $s>0$. Applying $-d/ds$ brings down the factor $r$:
\begin{equation}
\int_0^\infty r\,e^{-sr}\sin(kr)\,dr=\frac{2sk}{(s^2+k^2)^2}
\quad\Rightarrow\quad
\int_0^\infty r\,e^{-r/a}\sin(kr)\,dr=\frac{2ka^3}{(1+k^2a^2)^2},
\end{equation}
where $s=1/a$ in the last step. Collecting factors,
\begin{equation}
F(\mathbf k)=\frac{2\sqrt2\,a^{3/2}}{\pi(1+k^2a^2)^2},\qquad
|F(\mathbf k)|^2=\frac{8a^3}{\pi^2(1+k^2a^2)^4}.
\label{eq:Fk}
\end{equation}

\textbf{Student.} That is largest at $k=0$. Does this make zero the most probable magnitude of $\mathbf k$?

\textbf{Lecturer.} No, because a shell of radius $k$ has volume $4\pi k^2dk$. With $x=ka$, the probability density of the magnitude is
\begin{equation}
p(x)=\frac{32}{\pi}\,\frac{x^2}{(1+x^2)^4},\qquad
\frac{dp}{dx}=\frac{64}{\pi}\,\frac{x(1-3x^2)}{(1+x^2)^5}.
\label{eq:p}
\end{equation}
It rises up to $x=1/\sqrt3$ and falls beyond, so the most probable magnitude is $k=1/(\sqrt3\,a)$.

\textbf{Student.} And the averages?

\textbf{Lecturer.} They all come from one integral. Put $t=x^2$ and use the beta function:
\begin{equation}
I_n=\int_0^\infty\frac{x^{2n}}{(1+x^2)^4}\,dx
=\frac12\int_0^\infty\frac{t^{\,n-1/2}}{(1+t)^4}\,dt
=\frac{\Gamma(n+\frac12)\,\Gamma(\frac72-n)}{2\,\Gamma(4)},
\quad -\frac12<n<\frac72 .
\label{eq:I}
\end{equation}
From $\Gamma(\frac12)=\sqrt\pi$ and $\Gamma(z+1)=z\Gamma(z)$ follow
\begin{equation}
I_1=\frac{\pi}{32},\qquad I_2=\frac{\pi}{32},\qquad I_3=\frac{5\pi}{32}.
\end{equation}
The first confirms the normalisation of $p$. The other two give
\begin{equation}
\langle k^2\rangle=\frac{32}{\pi a^2}I_2=\frac{1}{a^2},\qquad
\langle k^4\rangle=\frac{32}{\pi a^4}I_3=\frac{5}{a^4}.
\label{eq:mom}
\end{equation}
By (\ref{eq:a}), the mean kinetic energy of the hole, $\hbar^2\langle k^2\rangle/2m$, equals $E_A$.

\textbf{Student.} The factor 5 bothers me. Can you get it without the Fourier transform?

\textbf{Lecturer.} Yes. The transform of $\nabla^2F$ is $-k^2F(\mathbf k)$. To see that the origin adds nothing, cut out a sphere of radius $\delta$ and integrate by parts twice. The surface terms carry the area $4\pi\delta^2$ times bounded quantities, so they vanish as $\delta\to0$. Parseval's theorem and (\ref{eq:F}) then give, with $u=r/a$,
\begin{equation}
\langle k^4\rangle=\int|\nabla^2F|^2d^3r
=\frac{4}{a^4}\int_0^\infty(u-2)^2e^{-2u}\,du
=\frac{4}{a^4}\left(\frac14-1+2\right)=\frac{5}{a^4}.
\end{equation}

\textbf{Student.} Can I continue to $\langle k^6\rangle$?

\textbf{Lecturer.} It diverges. The integrand would be $x^8/(1+x^2)^4$, which tends to 1 at large $x$. That is why the condition in (\ref{eq:I}) excludes $n=4$.

\textbf{Student.} A diverging moment makes me suspicious of the tail. How much weight lies outside a sphere of radius $K$?

\textbf{Lecturer.} Call it $W$, and let $X=Ka$. Write $x^2/(1+x^2)^4=x^{-6}(1+x^{-2})^{-4}$. For $x>0$ the last factor is below 1, and by Bernoulli's inequality it exceeds $1-4x^{-2}$. Integrating $p$ from $X$ to infinity between these limits,
\begin{equation}
\frac{32}{5\pi X^5}\left(1-\frac{20}{7X^2}\right)<W<\frac{32}{5\pi X^5}.
\label{eq:bounds}
\end{equation}
As $X\to\infty$ the bracket tends to 1, so
\begin{equation}
W\simeq\frac{32}{5\pi(Ka)^5}\qquad(Ka\gg1).
\label{eq:tail}
\end{equation}

\textbf{Student.} And when $Ka$ is merely a few?

\textbf{Lecturer.} Then use the closed form. Substitute $x=\tan\theta$ and $X=\tan\Theta$. The weight inside the sphere becomes
\begin{equation}
1-W=\frac{32}{\pi}\int_0^{\Theta}\sin^2\theta\cos^4\theta\,d\theta .
\end{equation}
Since $\sin^2\theta\cos^4\theta=\frac18\sin^2 2\theta\,(1+\cos2\theta)$, it follows that
\begin{equation}
1-W=\frac{2}{\pi}\left[\Theta-\frac{\sin4\Theta}{4}+\frac{\sin^3 2\Theta}{3}\right].
\end{equation}
Now insert $\sin2\Theta=2X/(1+X^2)$, $\cos2\Theta=(1-X^2)/(1+X^2)$ and $\pi/2-\Theta=\arctan(1/X)$:
\begin{equation}
W=\frac{2}{\pi}\left[\arctan\frac1X+\frac{3X-8X^3-3X^5}{3(1+X^2)^3}\right].
\label{eq:W}
\end{equation}

\textbf{Student.} Let me see numbers for the acceptor in GaN.

\textbf{Lecturer.} For $\varepsilon$ take the compiled static dielectric constant 10.4, listed by the Ioffe Institute for the direction parallel to $c$ at 300 K. The isotropic model uses this value in every direction. For the hole mass we assume $m=0.8\,m_e$, with $m_e$ the free-electron mass. The results therefore belong to the model.

Equation (\ref{eq:a}) gives $a=0.688$ nm and $E_A=101$ meV. From (\ref{eq:mom}), the root-mean-square wavevector is $1/a=1.45$ nm$^{-1}$, and $\langle k^4\rangle^{1/4}=2.17$ nm$^{-1}$.

\textbf{Student.} And outside a sphere of radius $K=8$ nm$^{-1}$?

\textbf{Lecturer.} There $Ka=5.50$. The closed form (\ref{eq:W}) puts 368 parts per million of the weight outside, while the asymptotic form (\ref{eq:tail}) gives 404 parts per million. The asymptotic value is higher by 9.7 percent, on the side that (\ref{eq:bounds}) requires.